# Choosing the Kramers-Kronig quadrature rule and frequency grid: a numerical check

```python
"""Kramers-Kronig integral R(w) = P int A(x)/(w-x) dx from data on a grid.

Result under test, for a fixed w inside the band that is a node of every grid
(at the nodes next to a square-root edge, which move with the grid, the order
on the graded grid is only 1):
  * the exact integral of piecewise-linear data and the trapezoidal rule
    after subtraction of the singularity both converge with order 2 on a
    smoothly graded grid that resolves the band edges;
  * square-root edges on a uniform grid lower the order to 3/2;
  * leaving out the diagonal value of the subtracted integrand gives order 1;
  * a jump of the spacing at w gives the piecewise-linear rule an error
    h^2 log(1/h), while the subtraction rule keeps h^2.
Symbols: A = -Im G/pi spectral function, R = Re G, w target energy.
Units: energies in the half-bandwidth D, A and R in 1/D.
Errors are approximate minus exact.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import xlogy
from mpmath import zeta

C = 0.25        # shape parameter of the model band
W = 0.5         # target energy


def band(x):
    """Normalized band with square-root edges at -1 and 1."""
    root = np.sqrt(np.maximum((1 - x) * (1 + x), 0.0))
    return 2 / np.pi * root * (1 + C * (4 * x**2 - 1))


def band_real_part(w):
    return 2 * (w + C * (4 * w**3 - 3 * w))


def soft_band(x):
    """Normalized band with bounded second derivative."""
    return 15 / 16 * np.maximum(1 - x**2, 0.0)**2


def principal_value(f, w, breaks):
    """P int f(x)/(w-x) dx by folding about w; f is zero outside its support."""
    edges = np.unique(np.append(np.abs(np.asarray(breaks) - w), 0.0))
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        total += quad(lambda u: (f(w - u) - f(w + u)) / u, lo, hi,
                      epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return total


def slope_changes(x, a):
    slopes = np.diff(a) / np.diff(x)
    return np.diff(np.concatenate(([0.0], slopes, [0.0])))


def linear_rule(x, a, w):
    """Exact principal value of the piecewise-linear interpolant."""
    d = w - x
    ends = a[0] * np.log(abs(d[0])) - a[-1] * np.log(abs(d[-1]))
    return ends + a[0] - a[-1] + np.sum(slope_changes(x, a) * xlogy(d, np.abs(d)))


def subtracted_integrand(x, a, k):
    """(A(x)-A(w))/(w-x) on the nodes, w = x[k]; derivative from three nodes."""
    d = x[k] - x
    d[k] = 1.0
    g = (a - a[k]) / d
    hl, hr = x[k] - x[k - 1], x[k + 1] - x[k]
    sl, sr = (a[k] - a[k - 1]) / hl, (a[k + 1] - a[k]) / hr
    g[k] = -(hl * sr + hr * sl) / (hl + hr)
    return g


def trapezoid_weights(x):
    h = np.diff(x)
    return 0.5 * (np.append(h, 0.0) + np.append(0.0, h))


def subtraction_rule(x, a, k, keep_diagonal=True):
    g = subtracted_integrand(x, a, k)
    if not keep_diagonal:
        g[k] = 0.0
    log_term = a[k] * np.log((x[k] - x[0]) / (x[-1] - x[k]))
    return np.sum(trapezoid_weights(x) * g) + log_term


# --- Analytic G: spectral integral off the axis, Im G on the axis, then R
def green(z):
    v = z - np.sqrt(z - 1) * np.sqrt(z + 1)
    return 2 * (v + C * v**3)


z = 0.5 + 0.2j
re = quad(lambda x: (band(x) / (z - x)).real, -1, 1, epsabs=1e-11)[0]
im = quad(lambda x: (band(x) / (z - x)).imag, -1, 1, epsabs=1e-11)[0]
assert abs(re + 1j * im - green(z)) < 1e-8
for w in (-0.7, 0.1, W):
    assert abs(green(w + 0j).imag + np.pi * band(w)) < 1e-12
    assert abs(principal_value(band, w, [-1, 1]) - band_real_part(w)) < 1e-7
norm = quad(band, -1, 1)[0]
assert abs(norm - 1) < 1e-8

# --- Cosine integral used for the reference and for the error constants
psi = 1.1
for n in range(5):
    def kernel(p, n=n):
        if p < 0 or p > np.pi:
            return 0.0
        return np.cos(n * p) * (psi - p) / (
            2 * np.sin((p + psi) / 2) * np.sin((psi - p) / 2))
    value = principal_value(kernel, psi, [0, np.pi])
    assert abs(value - np.pi * np.sin(n * psi) / np.sin(psi)) < 1e-7

# --- Linear rule against direct integration of the interpolant
xt = np.array([-1.0, -0.75, -0.2, 0.1, 0.35, 1.0])
at = np.array([0.2, 0.5, 0.9, 0.4, 0.7, 0.1])
for w in (-0.2, 0.1, 0.35, 0.22, -0.6):
    direct = principal_value(
        lambda y: np.interp(y, xt, at, left=0.0, right=0.0), w, xt)
    assert abs(direct - linear_rule(xt, at, w)) < 1e-8

# --- Hand-sized example on seven nodes
exact = band_real_part(W)
print(f"Band shape c = {C}, target w = {W} D, norm = {norm:.6f}")
print(f"Exact Re G(w) = {exact:.6f} 1/D, A(w) = {band(W):.6f} 1/D")
N = 6
x = -np.cos(np.pi * np.arange(N + 1) / N)
a = band(x)
k = 2 * N // 3
d = x[k] - x
kap = slope_changes(x, a)
terms = kap * xlogy(d, np.abs(d))
g = subtracted_integrand(x, a, k)
wt = trapezoid_weights(x)
print("Seven nodes: x [D], A [1/D], slope change [1/D^2], log term [1/D],")
print("             trapezoid weight [D], subtracted integrand g [1/D^2]")
for row in zip(x, a, kap, terms, wt, g):
    print("  " + " ".join(f"{v + 0.0:10.6f}" for v in row))
print(f"Piecewise-linear rule, 7 nodes: {linear_rule(x, a, x[k]):.6f} 1/D")
print(f"Trapezoid sum of g, 7 nodes: {np.sum(wt * g):.6f} 1/D")
log_part = a[k] * np.log((x[k] + 1) / (1 - x[k]))
print(f"Analytic log term: {log_part:.6f} 1/D")
print(f"Subtraction rule, 7 nodes: {subtraction_rule(x, a, k):.6f} 1/D")

# --- Refinement
sizes = [48, 192, 768, 3072]
errors = []
for N in sizes:
    xc = -np.cos(np.pi * np.arange(N + 1) / N)
    kc = 2 * N // 3
    xu = np.linspace(-1, 1, N + 1)
    ku = 3 * N // 4
    ac, au = band(xc), band(xu)
    rc, ru = band_real_part(xc[kc]), band_real_part(xu[ku])
    errors.append([linear_rule(xc, ac, xc[kc]) - rc,
                   subtraction_rule(xc, ac, kc) - rc,
                   subtraction_rule(xc, ac, kc, False) - rc,
                   linear_rule(xu, au, xu[ku]) - ru,
                   subtraction_rule(xu, au, ku) - ru])
errors = np.array(errors)
orders = np.log(np.abs(errors[-2] / errors[-1])) / np.log(sizes[-1] / sizes[-2])
print("Errors [1/D]: N cells, cosine grid: linear, subtraction, no diagonal;")
print("              uniform grid: linear, subtraction")
for N, e in zip(sizes, errors):
    print(f"  {N:5d} " + " ".join(f"{v:11.3e}" for v in e))
print("Order from last two: " + " ".join(f"{v:.3f}" for v in orders))
assert np.all(np.abs(orders - np.array([2, 2, 1, 1.5, 1.5])) < 0.05)

# --- Error constants
N = sizes[-1]
delta, h = np.pi / N, 2 / N
a_w = band(W)
g_integral = exact - a_w * np.log((1 + W) / (1 - W))
step = 1e-5
slope_w = (band(W + step) - band(W - step)) / (2 * step)
alpha = 2 * np.sqrt(2) / np.pi * (1 + 3 * C)
zeta_half = float(zeta(-0.5))
m = 10**6
root_sum = np.sum(np.sqrt(np.arange(1, m + 1))) - 0.5 * m**0.5 - 2 / 3 * m**1.5
assert abs(root_sum - zeta_half) < 1e-4
edge_const = zeta_half * alpha * (1 / (W + 1) + 1 / (W - 1))
predicted = np.array([4 * C * W * (1 - W**2),
                      (-a_w / (W + 1) + a_w / (1 - W) - g_integral) / 6,
                      slope_w * np.sqrt(1 - W**2),
                      edge_const, edge_const])
scale = np.array([delta**2, delta**2, delta, h**1.5, h**1.5])
measured = errors[-1] / scale
# Next-order terms are relative O(delta) or O(sqrt(h)), a few percent here.
assert np.all(np.abs(measured / predicted - 1) < 0.05)
print(f"A'(w) = {slope_w:.5f} 1/D^2, zeta(-1/2) = {zeta_half:.5f}")
print(f"Edge amplitude alpha = {alpha:.5f} D^(-3/2)")
print("Error constants, same columns; divided by (pi/N)^2, (pi/N)^2, pi/N,")
print("  h^1.5, h^1.5 with h = 2/N (D = 1)")
print("  measured : " + " ".join(f"{v:.5f}" for v in measured))
print("  predicted: " + " ".join(f"{v:.5f}" for v in predicted))

# --- Rigorous bound on random grids, band with bounded second derivative
rng = np.random.default_rng(7)
M = 7.5
samples = np.linspace(-1, 1, 2001)
curvature = 15 / 16 * (12 * samples**2 - 4)
assert abs(np.max(np.abs(curvature)) - M) < 1e-12
fd = (soft_band(0.3 + 1e-3) - 2 * soft_band(0.3) + soft_band(0.3 - 1e-3)) / 1e-6
assert abs(fd - 15 / 16 * (12 * 0.3**2 - 4)) < 1e-4
worst = 0.0
for _ in range(3):
    xr = np.sort(np.concatenate(([-1.0, 1.0], rng.uniform(-1, 1, 39))))
    ar, hr = soft_band(xr), np.diff(xr)
    for k in range(1, len(xr) - 1):
        w = xr[k]
        err = linear_rule(xr, ar, w) - principal_value(soft_band, w, [-1, 1])
        bound = M * hr.max()**2 * (
            0.5 + np.log((1 + w) * (1 - w) / (hr[k - 1] * hr[k])) / 8)
        worst = max(worst, abs(err) / bound)
assert worst < 1
print(f"Random 40-cell grids: largest error/bound = {worst:.3f}")

# --- Spacing h left of w = 0 and 2h right of it; exact value 0 by symmetry
assert abs(principal_value(soft_band, 0.0, [-1, 1])) < 1e-12
lin, sub = [], []
print("Spacing doubles at w = 0: h [D], linear error/h^2, subtraction error/h^2")
for n in (50, 100, 200, 400):
    left = np.linspace(-1, 0, 2 * n + 1)
    right = np.linspace(0, 1, n + 1)
    xj = np.concatenate((left, right[1:]))
    hj = 1 / (2 * n)
    aj = soft_band(xj)
    lin.append(linear_rule(xj, aj, 0.0) / hj**2)
    sub.append(subtraction_rule(xj, aj, 2 * n) / hj**2)
    print(f"  {hj:.5f} {lin[-1]:.5f} {sub[-1]:.5f}")
curv0 = 15 / 16 * (-4)
growth = -curv0 / 12 * (2**2 - 1**2) * np.log(2)
print(f"Growth per halving: measured {lin[-1] - lin[-2]:.5f}, "
      f"predicted {growth:.5f}")
assert abs(lin[-1] - lin[-2] - growth) < 2e-3
assert abs(sub[-1] - sub[-2]) < 1e-3

print("every check passed")
```

It prints:

```
Band shape c = 0.25, target w = 0.5 D, norm = 1.000000
Exact Re G(w) = 0.500000 1/D, A(w) = 0.551329 1/D
Seven nodes: x [D], A [1/D], slope change [1/D^2], log term [1/D],
             trapezoid weight [D], subtracted integrand g [1/D^2]
   -1.000000   0.000000   3.563846   2.167523   0.066987  -0.367553
   -0.866025   0.477465  -3.362046  -1.432469   0.250000  -0.054072
   -0.500000   0.551329  -0.349529   0.000000   0.433013  -0.000000
   -0.000000   0.477465   0.295456  -0.102397   0.500000  -0.147728
    0.500000   0.551329  -0.349529   0.000000   0.433013   0.054072
    0.866025   0.477465  -3.362046  -1.236812   0.250000   0.201800
    1.000000   0.000000   3.563846   1.235135   0.066987   1.102658
Piecewise-linear rule, 7 nodes: 0.630980 1/D
Trapezoid sum of g, 7 nodes: 0.035725 1/D
Analytic log term: 0.605697 1/D
Subtraction rule, 7 nodes: 0.641421 1/D
Errors [1/D]: N cells, cosine grid: linear, subtraction, no diagonal;
              uniform grid: linear, subtraction
     48   1.677e-03   8.157e-04   1.101e-02   4.643e-03   3.540e-03
    192   1.015e-04   4.089e-05   2.642e-03   5.198e-04   4.487e-04
    768   6.292e-06   2.398e-06   6.534e-04   6.146e-05   5.697e-05
   3072   3.925e-07   1.474e-07   1.629e-04   7.467e-06   7.186e-06
Order from last two: 2.002 2.012 1.002 1.520 1.493
A'(w) = 0.18378 1/D^2, zeta(-1/2) = -0.20789
Edge amplitude alpha = 1.57555 D^(-3/2)
Error constants, same columns; divided by (pi/N)^2, (pi/N)^2, pi/N,
  h^1.5, h^1.5 with h = 2/N (D = 1)
  measured : 0.37526 0.14092 0.15930 0.44952 0.43261
  predicted: 0.37500 0.14013 0.15915 0.43671 0.43671
Random 40-cell grids: largest error/bound = 0.142
Spacing doubles at w = 0: h [D], linear error/h^2, subtraction error/h^2
  0.01000 4.84245 -0.70341
  0.00500 5.49278 -0.70320
  0.00250 6.14275 -0.70314
  0.00125 6.79261 -0.70313
Growth per halving: measured 0.64986, predicted 0.64983
every check passed
```
